**Numerical test of the one-third power law for a low-barrier patch**

The program tests the saddle-point lowering $L=3(\pi N\Delta R^2V/\varepsilon)^{1/3}$ in atomic units, where $N$ is the donor density, $\Delta$ and $R$ are the barrier deficit and radius of the patch, $V$ is the band bending and $\varepsilon$ is the relative permittivity. It asserts that this formula agrees with a direct search for the axial energy maximum, and that the patch potential agrees with an independent Bessel-mode solution and with its dipole limit. A connectivity search on a grid asserts that the axial maximum is the lowest pass at zero bias. Further assertions cover the finite-disc closed form, the loss of the saddle at high field, the leading corrections, and the formulas for depletion-edge, random-donor and image-force effects. For the silicon example, the point-dipole lowering rises from 0.061 eV at zero bias to 0.140 eV at 5 V reverse bias, with exponent 0.333. With the finite disc and depletion curvature, the values are 0.058 and 0.128 eV, and the average exponent is 0.318. Including the image force reduces the depth of the pass below its surroundings to 0.039 eV at zero bias and 0.093 eV at 5 V.

## Numerical check

```python
"""Low-barrier patch at a metal / n-type semiconductor contact.

Result under test: a circular patch (radius R, barrier lower by DELTA) in a
depletion layer with band bending v and donor density n has a saddle point
whose energy lies below the surrounding barrier by
    L = 3 (pi n DELTA R^2 v / eps)^(1/3)          (atomic units)
when R << saddle distance << depletion width.
Energies are in eV and lengths in nm unless a name says otherwise.
z: distance from the metal; rho: distance from the patch axis.
"""
import numpy as np
from scipy import constants as c
from scipy import integrate, ndimage, optimize, special

# Rough typical values for nickel silicide on n-type silicon
EPS, PHI, N_CM3, TEMP = 11.7, 0.65, 1.0e16, 300.0
M_LONG, M_TRANS = 0.98, 0.19          # silicon valley masses / electron mass
BREAKDOWN = 0.4                       # rough breakdown field, MV/cm
# Chosen patch
DELTA, R = 0.30, 4.0
BIASES = (0.0, 1.0, 5.0)              # reverse bias, V

N = N_CM3 * 1e-21                     # donors per nm^3
KT = c.k * TEMP / c.e
COUL = c.e / (4 * np.pi * c.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm


def width(v, n=N):
    """Depletion width from SI constants."""
    return np.sqrt(2 * c.epsilon_0 * EPS * v / (c.e * n * 1e27)) * 1e9


def slope(v, n=N):
    """Band slope at the metal, eV/nm."""
    return 2 * v / width(v, n)


def lowering(v, delta=DELTA, r=R, disc=True, curved=True, image=False):
    """Search the axis for the energy maximum; return its depth and place."""
    w, f = width(v), slope(v)

    def drop(log_z):
        z = np.exp(log_z)
        d = f * z
        if curved:
            d -= v * (z / w)**2
        if disc:
            s = np.hypot(z, r)
            d += delta * r * r / (s * (s + z))
        else:
            d += delta * r * r / (2 * z * z)
        if image:
            d += COUL / (4 * EPS * z)
        return d

    res = optimize.minimize_scalar(drop, bounds=(np.log(1e-3), np.log(w / 2)),
                                   method="bounded", options={"xatol": 1e-10})
    return res.fun, np.exp(res.x)


def lowering_atomic(v):
    """Derived formula, evaluated in atomic units and converted to eV."""
    hartree = c.value("Hartree energy in eV")
    bohr = c.value("Bohr radius") * 1e9
    x = np.pi * (N * bohr**3) * (DELTA / hartree) * (R / bohr)**2
    return 3 * (x * (v / hartree) / EPS)**(1 / 3) * hartree


def saddle_distance(v, delta=DELTA, r=R):
    return (delta * r * r / slope(v))**(1 / 3)


def disc_potential(rho, z):
    """Half-space potential of the patch by quadrature over the disc."""
    x, wx = np.polynomial.legendre.leggauss(32)
    total = 0.0
    for ra, wa in zip(R * (x + 1) / 2, wx * R / 2):
        for an, wn in zip(np.pi * (x + 1) / 2, wx * np.pi / 2):
            d2 = rho**2 + ra**2 - 2 * rho * ra * np.cos(an) + z**2
            total = total + 2 * wa * wn * ra / d2**1.5
    return DELTA * z * total / (2 * np.pi)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


v_n = KT * np.log(2 * (2 * np.pi * 6**(2 / 3) * (M_LONG * M_TRANS**2)**(1 / 3)
                       * c.m_e * c.k * TEMP / c.h**2)**1.5 * 1e-6 / N_CM3)
bend = [PHI - v_n + b for b in BIASES]
v0, v5 = bend[0], bend[-1]
f0, z0, w0 = slope(v0), saddle_distance(v0), width(v0)

# Patch potential: quadrature against a Bessel-mode solution of Laplace's
# equation, then against a dipole and against a charge with its metal image
modes = integrate.quad(lambda k: special.j1(k * R) * special.j0(7 * k)
                       * np.exp(-9 * k), 0, 6, limit=400)[0] * DELTA * R
assert close(disc_potential(7.0, 9.0), modes, 1e-7)
far_rho, far_z = 120.0, 160.0
far = disc_potential(far_rho, far_z)
assert close(DELTA * R**2 * far_z / (2 * np.hypot(far_rho, far_z)**3), far, 2e-3)
h = 0.1
pair = DELTA * R**2 / (4 * h) * (1 / np.hypot(far_rho, far_z - h)
                               - 1 / np.hypot(far_rho, far_z + h))
assert close(pair, far, 2e-3)

# Point dipole in a uniform field: height, place and power law
for v in bend:
    height, place = lowering(v, disc=False, curved=False)
    assert close(height, lowering_atomic(v), 1e-6)
    assert close(place, saddle_distance(v), 1e-5)


def exponent(v, **kw):
    a, b = lowering(v * 1.01, **kw)[0], lowering(v / 1.01, **kw)[0]
    return np.log(a / b) / (2 * np.log(1.01))


assert abs(exponent(v0, disc=False, curved=False) - 1 / 3) < 1e-6

# Curvatures at the saddle by finite differences


def dipole_energy(rho, z):
    return -f0 * z - DELTA * R**2 * z / (2 * (rho**2 + z**2)**1.5)


g = 0.02
mid = dipole_energy(0, z0)
k_z = (dipole_energy(0, z0 + g) + dipole_energy(0, z0 - g) - 2 * mid) / g**2
k_t = 2 * (dipole_energy(g, z0) - mid) / g**2
assert close(k_z, -3 * f0 / z0, 1e-3) and close(k_t, 1.5 * f0 / z0, 1e-3)

# Lowest pass from semiconductor to patch, by connectivity on a grid
rho_g, z_g = np.meshgrid(np.arange(0, 30.1, 0.25), np.arange(1, 45.1, 0.25),
                         indexing="ij")
energy = -f0 * z_g + v0 * (z_g / w0)**2 - disc_potential(rho_g, z_g)
low, high = energy.min(), 0.0
for _ in range(40):
    level = (low + high) / 2
    label = ndimage.label(energy < level)[0]
    if label[0, 0] and label[0, 0] == label[0, -1]:
        high = level
    else:
        low = level
pass_grid = -high
assert abs(pass_grid - lowering(v0)[0]) < 1e-4

# Finite disc in a uniform field: closed form and loss of the saddle
for v in bend:
    s = (R * slope(v) / DELTA)**(2 / 3)
    assert close(lowering(v, curved=False)[0], DELTA * (1 - (1 - s)**1.5), 1e-7)
zz = np.linspace(0, 3 * R, 3001)
shape = DELTA * (1 - zz / np.hypot(zz, R))
assert np.argmax(-0.98 * DELTA / R * zz - shape) > 0
assert np.argmax(-1.02 * DELTA / R * zz - shape) == 0

# Leading corrections to the height and to the exponent, on small patches
small = saddle_distance(1.0, r=0.5)
base = lowering(1.0, r=0.5, disc=False, curved=False)[0]
bent = lowering(1.0, r=0.5, disc=False)[0]
assert close(bent / base - 1, -small / (3 * width(1.0)), 0.03)
tiny = saddle_distance(1.0, r=0.1)
base = lowering(1.0, r=0.1, disc=False, curved=False)[0]
flat = lowering(1.0, r=0.1, curved=False)[0]
assert close(flat / base - 1, -0.1**2 / (4 * tiny**2), 0.03)
predicted = 1 / 3 + 2 * tiny / (9 * width(1.0)) - 0.1**2 / (12 * tiny**2)
assert abs(exponent(1.0, r=0.1) - predicted) < 3e-5

# Depletion edge held at zero patch potential: mode integral against series
t = z0 / w0
edge_int = integrate.quad(lambda k: k * np.exp(-k * t) * (
    1 - np.expm1(-2 * k * (1 - t)) / np.expm1(-2 * k)), 1e-9, 40, limit=300)[0]
edge_shift = DELTA * R**2 / (2 * w0**2) * edge_int
assert close(edge_shift, DELTA * R**2 * z0 * special.zeta(3) / (4 * w0**3), 0.02)

# Thermal tail of the depletion edge: integrate the Poisson-Boltzmann equation
top = v0 / KT


def reach(x, y):
    return y[0] - top


reach.terminal = True
sol = integrate.solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])], (0, 80),
                          [1e-4, 1e-4], events=reach, rtol=1e-9, atol=1e-12)
slope_sq = sol.y_events[0][0][1]**2
assert close(slope_sq, 2 * (top - 1), 1e-4)
tail_shift = lowering_atomic(v0) * (1 - (slope_sq / (2 * top))**(1 / 3))

# Random donors: variance of the potential at the saddle, metal image included


def ring(r):
    return integrate.quad(lambda m: (1 - r / np.sqrt(r * r + 4 * r * m + 4))**2,
                          max(-1.0, -1 / r), 1)[0]


donor_int = 2 * np.pi * (integrate.quad(ring, 1e-9, 1)[0]
                         + integrate.quad(ring, 1, np.inf)[0])
assert close(donor_int, 4 * np.pi, 1e-4)
donor_spread = COUL / EPS * np.sqrt(donor_int * N * z0)

# Image force far from the patch
around = [lowering(v, delta=0.0, image=True)[0] for v in bend]
assert close(lowering(v0, delta=0.0, curved=False, image=True)[0],
             np.sqrt(COUL * f0 / EPS), 1e-6)
with_image = [lowering(v, image=True)[0] for v in bend]
contrast = [a - b for a, b in zip(with_image, around)]

# Tunnelling along z and quantized transverse motion, harmonic saddle


def tunnel_factor(u):
    return integrate.quad(lambda x: np.exp(-x - np.logaddexp(
        0, -2 * np.pi * x / u)), -40, 40, points=[0], limit=400)[0]


def quantum_ratio(stiff, valleys):
    quantum = classical = 0.0
    for count, mz, mx, my in valleys:
        uz, ux, uy = [c.hbar * np.sqrt(k * c.e * 1e18 / (m * c.m_e))
                      / (c.k * TEMP) for k, m in
                      ((stiff, mz), (stiff / 2, mx), (stiff / 2, my))]
        quantum += count * tunnel_factor(uz) / (
            4 * np.sinh(ux / 2) * np.sinh(uy / 2))
        classical += count / (ux * uy)
    return quantum / classical


assert close(tunnel_factor(1.5), 0.75 / np.sin(0.75), 1e-6)
stiff_test = 0.4**2 * (c.k * TEMP)**2 * c.m_e / c.hbar**2 / (c.e * 1e18)
assert abs(quantum_ratio(stiff_test, [(1, 1, 1, 1)]) - 1) < 0.02 * 0.4**2 / 24
silicon = [(2, M_LONG, M_TRANS, M_TRANS), (4, M_TRANS, M_LONG, M_TRANS)]
quantum_shift = [KT * np.log(quantum_ratio(3 * slope(v) / saddle_distance(v),
                                           silicon)) for v in (v0, v5)]

# Distance at which one neighbouring patch lowers the saddle by 0.001 eV
neighbour = np.sqrt((DELTA * R**2 * z0 / (2 * 0.001))**(2 / 3) - z0**2)

point = [lowering_atomic(v) for v in bend]
full = [lowering(v)[0] for v in bend]


def span(values):
    return np.log(values[-1] / values[0]) / np.log(v5 / v0)


def row(label, values, digits):
    print(label + ": " + ", ".join(f"{x:.{digits}f}" for x in values))


print(f"Barrier {PHI:.2f} eV; patch deficit {DELTA:.2f} eV; radius {R:.1f} nm")
print(f"Donors {N_CM3:.1e} cm^-3; permittivity {EPS}; T {TEMP:.0f} K")
print(f"Thermal energy kT: {KT:.5f} eV")
print(f"Conduction edge above Fermi level in bulk: {v_n:.4f} eV")
print(f"Effective dipole moment: {EPS * DELTA * R**2 / (2 * COUL):.2f} e nm")
row("Columns below, reverse bias (V)", BIASES, 1)
row("Band bending (eV)", bend, 4)
row("Depletion width (nm)", [width(v) for v in bend], 1)
row("Field at metal (MV/cm)", [10 * slope(v) for v in bend], 4)
row("Saddle distance, point dipole (nm)", [saddle_distance(v) for v in bend], 2)
row("Saddle distance, disc + curvature (nm)", [lowering(v)[1] for v in bend], 2)
row("Lowering, point dipole (eV)", point, 4)
row("Lowering, disc + curvature (eV)", full, 4)
row("Saddle barrier, disc + curvature (eV)", [PHI - x for x in full], 4)
row("Saddle lowering with image force (eV)", with_image, 4)
row("Image lowering of surroundings (eV)", around, 4)
row("Saddle below surroundings, with image (eV)", contrast, 4)
row("Ratio saddle distance / width", [saddle_distance(v) / width(v)
                                      for v in bend], 4)
row("Ratio radius / saddle distance", [R / saddle_distance(v)
                                       for v in bend], 4)
row("Local exponent, disc + curvature", [exponent(v) for v in bend], 4)
print(f"Zero-bias saddle distance, point dipole: {10 * z0:.1f} angstrom")
print(f"Lowest pass found on grid, zero bias: {pass_grid:.4f} eV below barrier")
print(f"Exponent 0 to 5 V, point dipole: {span(point):.4f}")
print(f"Exponent 0 to 5 V, disc + curvature: {span(full):.4f}")
print(f"Exponent 0 to 5 V, contrast with image: {span(contrast):.4f}")
print(f"Boltzmann factor gain 0 to 5 V, disc + curvature: "
      f"{np.exp((full[-1] - full[0]) / KT):.2f}")
print(f"Uniform field at which the saddle vanishes, no image force: {10 * DELTA / R:.3f} MV/cm")
print("Neglected effects (zero bias unless stated):")
print(f"Loss of lowering, thermal depletion tail: {tail_shift:.5f} eV")
print(f"Loss of lowering, depletion-edge screening: {edge_shift:.2e} eV")
print(f"RMS fluctuation of donor potential at fixed saddle point: {donor_spread:.4f} eV")
row("Quantum gain in lowering, point dipole, at 0 and 5 V (eV)", quantum_shift, 5)
print(f"Thermal half-width of saddle, harmonic estimate: {np.sqrt(KT / k_t):.2f} nm")
print(f"Distance for 0.001 eV shift by a single neighbour: {neighbour:.1f} nm")
print(f"Rough breakdown field, input: {BREAKDOWN:.1f} MV/cm")
print(f"Field at 5 V / rough breakdown field: {10 * slope(v5) / BREAKDOWN:.3f}")
print("verified")
```

It prints:

```
Barrier 0.65 eV; patch deficit 0.30 eV; radius 4.0 nm
Donors 1.0e+16 cm^-3; permittivity 11.7; T 300 K
Thermal energy kT: 0.02585 eV
Conduction edge above Fermi level in bulk: 0.2055 eV
Effective dipole moment: 19.50 e nm
Columns below, reverse bias (V): 0.0, 1.0, 5.0
Band bending (eV): 0.4445, 1.4445, 5.4445
Depletion width (nm): 239.8, 432.2, 839.1
Field at metal (MV/cm): 0.0371, 0.0668, 0.1298
Saddle distance, point dipole (nm): 10.90, 8.95, 7.18
Saddle distance, disc + curvature (nm): 10.31, 8.07, 5.98
Lowering, point dipole (eV): 0.0606, 0.0898, 0.1397
Lowering, disc + curvature (eV): 0.0577, 0.0846, 0.1280
Saddle barrier, disc + curvature (eV): 0.5923, 0.5654, 0.5220
Saddle lowering with image force (eV): 0.0607, 0.0884, 0.1330
Image lowering of surroundings (eV): 0.0213, 0.0286, 0.0399
Saddle below surroundings, with image (eV): 0.0394, 0.0598, 0.0931
Ratio saddle distance / width: 0.0455, 0.0207, 0.0086
Ratio radius / saddle distance: 0.3670, 0.4467, 0.5572
Local exponent, disc + curvature: 0.3312, 0.3188, 0.3033
Zero-bias saddle distance, point dipole: 109.0 angstrom
Lowest pass found on grid, zero bias: 0.0577 eV below barrier
Exponent 0 to 5 V, point dipole: 0.3333
Exponent 0 to 5 V, disc + curvature: 0.3178
Exponent 0 to 5 V, contrast with image: 0.3436
Boltzmann factor gain 0 to 5 V, disc + curvature: 15.14
Uniform field at which the saddle vanishes, no image force: 0.750 MV/cm
Neglected effects (zero bias unless stated):
Loss of lowering, thermal depletion tail: 0.00120 eV
Loss of lowering, depletion-edge screening: 1.14e-06 eV
RMS fluctuation of donor potential at fixed saddle point: 0.0046 eV
Quantum gain in lowering, point dipole, at 0 and 5 V (eV): 0.00013, 0.00081
Thermal half-width of saddle, harmonic estimate: 7.12 nm
Distance for 0.001 eV shift by a single neighbour: 27.6 nm
Rough breakdown field, input: 0.4 MV/cm
Field at 5 V / rough breakdown field: 0.324
verified
```
